# Grid Dispersion and Wall Errors in a Deep-Well Resonance Energy: a numerical check

```python
# Result under test: on a nearest-neighbour effective-mass grid of spacing a,
# a well level E (measured from the well bottom) has the dispersion shift
#     -D,  D = m a^2 E^2 / (6 hbar^2).
# With step barriers of height V the total leading error is
#     -D (1 + s*6*kappa/(k^2 L)) / (1 + 2/(kappa L)),
# s = +1: step midway between nodes; s = -1: step on a node with mean potential.
# L: well width, b: barrier thickness, k and kappa: continuum wave number in the
# well and decay constant in the barrier. Energies in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

free_h2m = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/(2 m_e)
mass = 0.067
h2m = free_h2m / mass            # hbar^2/(2m), eV nm^2
V, U, L, b = 1.0, 0.05, 6.0, 3.0  # barrier top, contact edge, well, barrier
MID, NODE = 0.5, 0.0             # offset of the nodes from the steps, in a


def dispersion_size(E, a):
    return a**2 * E**2 / (12 * h2m)   # m/hbar^2 = 1/(2 h2m)


def total_error(E, a, offset, barrier=V):
    k, kappa = np.sqrt(E / h2m), np.sqrt((barrier - E) / h2m)
    s = 1 if offset == MID else -1
    return (-dispersion_size(E, a) * (1 + s * 6 * kappa / (k**2 * L))
            / (1 + 2 / (kappa * L)))


def continuum_level(n, barrier=V, width=L, barrier_mass=mass, alpha=0.0):
    def phase(E):
        well_mass = mass * (1 + alpha * E)
        k = np.sqrt(well_mass * E / free_h2m)
        kappa = np.sqrt(barrier_mass * (barrier - E) / free_h2m)
        ratio = (kappa / barrier_mass) / (k / well_mass)
        return k * width - 2 * np.arctan(ratio) - (n - 1) * np.pi
    return brentq(phase, 1e-6, barrier - 1e-9, xtol=1e-15, rtol=1e-15)


def grid_level(n, a, offset, barrier=V):
    """Root of the grid matching condition for a closed well."""
    def phase(E):
        ka = 2 * np.arcsin(a * np.sqrt(E / h2m) / 2)
        qa = 2 * np.arcsinh(a * np.sqrt((barrier - E) / h2m) / 2)
        if offset == MID:
            ratio = np.tanh(qa / 2) / np.tan(ka / 2)
        else:
            ratio = np.sinh(qa) / np.sin(ka)
        return ka * L / a - 2 * np.arctan(ratio) - (n - 1) * np.pi
    return brentq(phase, 1e-6, barrier - 1e-9, xtol=1e-15, rtol=1e-15)


def sample(x, edges, values):
    """Step potential; a node on a step gets the mean of both sides."""
    values = np.array(values)
    left = values[np.searchsorted(edges, x - 1e-7)]
    right = values[np.searchsorted(edges, x + 1e-7)]
    return (left + right) / 2


def diagonalized_levels(a, offset, barrier=V, field=0.0):
    pad = round(12 / a)
    x = (np.arange(-pad, round(L / a) + pad + 1) + offset) * a
    pot = sample(x, [0, L], [barrier, 0, barrier]) + field * (x - L / 2)
    t = h2m / a**2
    return eigh_tridiagonal(2 * t + pot, -t * np.ones(len(x) - 1),
                            eigvals_only=True, select='i', select_range=(0, 1))


def hard_box(width, a):
    t, n = h2m / a**2, round(width / a) - 1
    return eigh_tridiagonal(2 * t * np.ones(n), -t * np.ones(n - 1),
                            eigvals_only=True, select='i', select_range=(0, 0))[0]


def inverse_T_grid(E, a, pot):
    t = h2m / a**2
    z = np.exp(1j * np.arccos(1 - (E - U) / (2 * t)))
    later, here = 1.0 + 0j, 1 / z
    for v in pot[-2:0:-1]:
        later, here = here, (2 + (v - E) / t) * here - later
    return abs((later - here / z) / (z - 1 / z))**2


def inverse_T_continuum(E):
    kc = np.sqrt((E - U) / h2m)
    psi, slope = 1.0 + 0j, 1j * kc
    for v, d in ((V, b), (0.0, L), (V, b)):   # from right to left
        q = np.sqrt((E - v) / h2m + 0j)
        psi, slope = (psi * np.cos(q * d) - slope * np.sin(q * d) / q,
                      psi * q * np.sin(q * d) + slope * np.cos(q * d))
    return abs((psi + slope / (1j * kc)) / 2)**2


def peak(inverse_T):
    found = minimize_scalar(inverse_T, bounds=(U + 0.01, 0.2), method='bounded',
                            options={'xatol': 1e-13, 'maxiter': 500})
    assert abs(found.fun - 1) < 1e-4      # symmetric structure: full transmission
    return found.x


def grid_peak(a, offset):
    x = (np.arange(-3, round((2 * b + L) / a) + 4) + offset) * a
    pot = sample(x, [0, b, b + L, 2 * b + L], [U, V, 0, V, U])
    return peak(lambda E: inverse_T_grid(E, a, pot))


# Hard walls on nodes: leading shift and next term of the expansion
a0 = 0.25
E_box = h2m * (np.pi / L)**2
box_shift = hard_box(L, a0) - E_box
next_term = a0**4 * E_box**3 / (360 * h2m**2)
assert abs(box_shift / -dispersion_size(E_box, a0) - 1) < 2e-3
assert abs((box_shift + dispersion_size(E_box, a0)) / next_term - 1) < 0.01

# Matching conditions against diagonalization; a^2 law against small-a roots
for offset in (MID, NODE):
    levels = diagonalized_levels(a0, offset)
    for n in (1, 2):
        assert abs(levels[n - 1] - grid_level(n, a0, offset)) < 1e-10
        E = continuum_level(n)
        shift = grid_level(n, 0.02, offset) - E
        assert abs(shift / total_error(E, 0.02, offset) - 1) < 2e-3

# Deep well: the mean of both placements tends to -D, a single grid does not
deep_V, fine = 100.0, 0.005
E_deep = continuum_level(1, barrier=deep_V)
deep = [(grid_level(1, fine, o, deep_V) - E_deep) / -dispersion_size(E_deep, fine)
        for o in (MID, NODE)]
assert abs(np.mean(deep) - 1) < 0.05 and deep[0] > 10 and deep[1] < -10

# Infinite barrier at fixed a: hard boxes of width L+a (midway) and L (on node)
for offset, width in ((MID, L + a0), (NODE, L)):
    stiff = diagonalized_levels(a0, offset, barrier=1e6)[0]
    assert abs(stiff / hard_box(width, a0) - 1) < 1e-5

# Transmission resonance of the open double barrier
E_res = peak(inverse_T_continuum)
E_closed = continuum_level(1)
half = lambda E: inverse_T_continuum(E) - 2
width_res = brentq(half, E_res, 0.2) - brentq(half, U + 0.005, E_res)
spacings = (0.5, 0.25, 0.125)
errors = {a: [grid_peak(a, o) - E_res for o in (MID, NODE)] for a in spacings}
k, kappa = np.sqrt(E_res / h2m), np.sqrt((V - E_res) / h2m)
mean_factor = 1 / (1 + 2 / (kappa * L))
for offset, err in zip((MID, NODE), errors[0.125]):
    assert abs(err / total_error(E_res, 0.125, offset) - 1) < 0.03
mean_fine = np.mean(errors[0.125])
assert abs(mean_fine / (-dispersion_size(E_res, 0.125) * mean_factor) - 1) < 0.05
# energy taken from the contact edge instead of the well bottom must fail
wrong_zero = -dispersion_size(E_res - U, 0.125) * mean_factor
assert mean_fine / wrong_zero > 2

# Sizes of neglected effects (rough typical inputs)
# The Stark shift is measured from the potential at the well centre, not from
# the contact. The charge term is the potential drop from well centre to edge.
# The mass shifts use the changed mass in the wall matching too, and the barrier
# mass is constant in energy. Both decay factors are taken at the equal-mass
# resonance; the X mass is that of the valley along the growth direction.
barrier_mass, gap, monolayer, field = 0.15, 1.35, 0.283, 0.01
sheet, eps_r, tau, temperature, doping = 1e-3, 12.9, 1e-13, 300.0, 1e-3
X_edge, X_mass = U + 0.19, 1.1
alpha = (1 - mass)**2 / gap
stark = (diagonalized_levels(a0, NODE, field=field)[0]
         - diagonalized_levels(a0, NODE)[0])
charge = const.e / const.epsilon_0 * 1e9 * sheet * L / (8 * eps_r)
fermi = h2m * (3 * np.pi**2 * doping)**(2 / 3)
decay_G = np.exp(-2 * b * np.sqrt(barrier_mass * (V - E_res) / free_h2m))
decay_X = np.exp(-2 * b * np.sqrt(X_mass * (X_edge - E_res) / free_h2m))


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("effective mass", mass, "m_e")
show("hbar^2/(2m)", h2m, "eV nm^2")
show("barrier top above well bottom V", V, "eV")
show("contact edge above well bottom U", U, "eV")
show("well width L", L, "nm")
show("barrier thickness b", b, "nm")
show("hard-wall level", E_box * 1e3, "meV", 5)
show("hard-wall grid shift, a=0.25 nm", box_shift * 1e3, "meV")
show("hard-wall estimate -D, a=0.25 nm", -dispersion_size(E_box, a0) * 1e3, "meV")
show("closed-well level 1", E_closed * 1e3, "meV", 6)
show("closed-well level 2", continuum_level(2) * 1e3, "meV", 6)
show("resonance (continuum peak)", E_res * 1e3, "meV", 6)
show("resonance above contact edge", (E_res - U) * 1e3, "meV")
show("resonance full width at half maximum", width_res * 1e3, "meV", 3)
show("k", k, "1/nm")
show("kappa", kappa, "1/nm")
show("kappa L", kappa * L, "(no unit)")
show("wall term 6 kappa/(k^2 L)", 6 * kappa / (k**2 * L), "(no unit)")
show("mean factor 1/(1+2/(kappa L))", mean_factor, "(no unit)")
for a in spacings:
    print(f"a={a} nm, estimate -D: {-dispersion_size(E_res, a)*1e3:.4f} meV")
    print(f"  peak error midway, on node, mean: {errors[a][0]*1e3:.4f}, "
          f"{errors[a][1]*1e3:.4f}, {np.mean(errors[a])*1e3:.4f} meV")
    print(f"  formula midway, on node: {total_error(E_res, a, MID)*1e3:.4f}, "
          f"{total_error(E_res, a, NODE)*1e3:.4f} meV")
target = 1e-4
show("target error", target * 1e3, "meV")
show("spacing for target from D alone",
     np.sqrt(target / dispersion_size(E_res, 1.0)), "nm", 3)
show("spacing for target from total, midway",
     np.sqrt(target / abs(total_error(E_res, 1.0, MID))), "nm", 3)
show("V=100 eV: error/(-D) midway", deep[0], "(no unit)", 3)
show("V=100 eV: error/(-D) on node", deep[1], "(no unit)", 3)
show("V=100 eV: mean error/(-D)", np.mean(deep), "(no unit)", 3)
show("grid nonparabolicity, a=0.25 nm", a0**2 / (12 * h2m), "1/eV", 3)
show(f"band nonparabolicity (gap {gap} eV)", alpha, "1/eV", 3)
show("shift by band nonparabolicity",
     (continuum_level(1, alpha=alpha) - E_closed) * 1e3, "meV", 3)
show(f"shift by barrier mass {barrier_mass} m_e",
     (continuum_level(1, barrier_mass=barrier_mass) - E_closed) * 1e3, "meV", 3)
show(f"shift by {monolayer} nm wider well",
     (continuum_level(1, width=L + monolayer) - E_closed) * 1e3, "meV", 3)
show(f"Stark shift at {field*1e4:.0f} kV/cm", stark * 1e3, "meV", 3)
show(f"well charge {sheet*1e14:.0e} cm^-2, eps_r {eps_r}", charge * 1e3, "meV", 2)
show(f"hbar/tau for tau={tau*1e12:.1f} ps",
     const.hbar / const.e / tau * 1e3, "meV", 2)
show(f"kT at {temperature:.0f} K", const.k * temperature / const.e * 1e3, "meV", 3)
show(f"contact Fermi energy (T=0), {doping*1e21:.0e} cm^-3", fermi * 1e3, "meV", 3)
show("Gamma barrier decay exp(-2 kappa b), barrier mass", decay_G, "(no unit)", 2)
show(f"X decay, edge {X_edge:.2f} eV, mass {X_mass} m_e", decay_X, "(no unit)", 2)
print("tests ok")
```

Running it gives:

```
effective mass: 0.067 m_e
hbar^2/(2m): 0.5687 eV nm^2
barrier top above well bottom V: 1 eV
contact edge above well bottom U: 0.05 eV
well width L: 6 nm
barrier thickness b: 3 nm
hard-wall level: 155.9 meV
hard-wall grid shift, a=0.25 nm: -0.2225 meV
hard-wall estimate -D, a=0.25 nm: -0.2226 meV
closed-well level 1: 98.8718 meV
closed-well level 2: 385.89 meV
resonance (continuum peak): 98.8367 meV
resonance above contact edge: 48.84 meV
resonance full width at half maximum: 0.0346 meV
k: 0.4169 1/nm
kappa: 1.259 1/nm
kappa L: 7.553 (no unit)
wall term 6 kappa/(k^2 L): 7.243 (no unit)
mean factor 1/(1+2/(kappa L)): 0.7906 (no unit)
a=0.5 nm, estimate -D: -0.3579 meV
  peak error midway, on node, mean: -2.2528, 1.6497, -0.3016 meV
  formula midway, on node: -2.3324, 1.7665 meV
a=0.25 nm, estimate -D: -0.0895 meV
  peak error midway, on node, mean: -0.5789, 0.4333, -0.0728 meV
  formula midway, on node: -0.5831, 0.4416 meV
a=0.125 nm, estimate -D: -0.0224 meV
  peak error midway, on node, mean: -0.1457, 0.1097, -0.0180 meV
  formula midway, on node: -0.1458, 0.1104 meV
target error: 0.1 meV
spacing for target from D alone: 0.264 nm
spacing for target from total, midway: 0.104 nm
V=100 eV: error/(-D) midway: 50.5 (no unit)
V=100 eV: error/(-D) on node: -48.5 (no unit)
V=100 eV: mean error/(-D): 0.988 (no unit)
grid nonparabolicity, a=0.25 nm: 0.00916 1/eV
band nonparabolicity (gap 1.35 eV): 0.645 1/eV
shift by band nonparabolicity: -3.54 meV
shift by barrier mass 0.15 m_e: -15.7 meV
shift by 0.283 nm wider well: -6.98 meV
Stark shift at 100 kV/cm: -0.671 meV
well charge 1e+11 cm^-2, eps_r 12.9: 1.1 meV
hbar/tau for tau=0.1 ps: 6.6 meV
kT at 300 K: 25.9 meV
contact Fermi energy (T=0), 1e+18 cm^-3: 54.4 meV
Gamma barrier decay exp(-2 kappa b), barrier mass: 1.2e-05 (no unit)
X decay, edge 0.24 eV, mass 1.1 m_e: 5.5e-06 (no unit)
tests ok
```
